# Which depth does electrochemical C-V profiling of GaAs sample?

## Question

I am profiling n-type GaAs by the electrochemical capacitance-voltage method. The sample has $N=10^{17}\ \mathrm{cm^{-3}}$ donors. I dissolve 200 nm, as calculated from the etch charge, switch off the light, and measure the capacitance with 1 V of band bending in the semiconductor. The capacitance and its slope give me a donor density.

At what depth below the original surface should I plot that density? My first thought was 200 nm, since that is where the surface now is. But the region next to the surface is depleted, and I don't see which part of it the capacitance responds to: the surface, the middle, or the far edge. How sharp is the answer?

## Answer

Plot the density at the etched depth plus the width obtained from the capacitance. The width belongs in the sum because a small change of voltage moves electrons at the far edge of the depletion region, not at the surface.

**Assumptions.** The donors are fully ionised, the etched surface is flat, and surface states don't respond to the signal. I take $T=300$ K, so $V_T=kT/q=0.02585$ V, and $\epsilon=12.9\,\epsilon_0$. The 1 V is the whole potential drop inside the semiconductor. It is not the potentiostat setting. To get the band bending from that setting, refer it to the flat-band potential and subtract the change in the drop across the Helmholtz layer, about 19 mV here for the rough $C_H$ used below.

### The etched depth

Dissolving one GaAs unit takes six holes, three for each atom. With mass density $\rho$ and molar mass $M$, the charge per area needed to remove a thickness $x_e$ is

$$\frac{Q_{\rm etch}}{A}=\frac{6F\rho x_e}{M}
=\frac{6(96485)(5.32)(2.00\times10^{-5})}{144.64}
=0.426\ \mathrm{C/cm^2}.$$

This fixes $x_e=200$ nm.

### A first estimate of the width

Let $z$ run inward from the etched surface, and let $\psi(z)$ be the band bending in volts, with $\psi(0)=V$ and $\psi\to0$ in the bulk. The bands bend upward where the electrostatic potential is lowered, so Poisson's equation reads

$$\psi''=\frac{q}{\epsilon}(N-n),$$

where $n$ is the electron density. Suppose that there are no electrons for $z<W_0$ and that the material is neutral beyond. Then $\psi''=qN/\epsilon$, with $\psi=\psi'=0$ at $W_0$. Integrating twice gives

$$\psi=\frac{qN}{2\epsilon}(W_0-z)^2 .$$

Setting $z=0$ gives $V=qNW_0^2/(2\epsilon)$, hence

$$W_0=\sqrt{\frac{2\epsilon V}{qN}}
=\sqrt{\frac{2(12.9)(8.854\times10^{-12})(1)}{(1.602\times10^{-19})(10^{23})}}\ \mathrm{m}
=119.4\ \mathrm{nm}.$$

### Which place the capacitance responds to

The sharp edge is not needed to answer this. The semiconductor charge per area is

$$Q=q\int_0^\infty (N-n)\,dz .$$

Integration by parts gives

$$\int_0^\infty z\psi''dz=[z\psi']_0^\infty-\int_0^\infty\psi'dz=0+\psi(0)=V,$$

so Poisson's equation also says

$$V=\frac{q}{\epsilon}\int_0^\infty z(N-n)\,dz .$$

A small voltage change alters $n$ by $\delta n$ and leaves the donors in place. Therefore

$$dQ=-q\int_0^\infty\delta n\,dz,\qquad
dV=-\frac{q}{\epsilon}\int_0^\infty z\,\delta n\,dz .$$

Since $C/A=dQ/dV$,

$$W\equiv\frac{\epsilon A}{C}=\epsilon\frac{dV}{dQ}
=\frac{\int z\,\delta n\,dz}{\int\delta n\,dz}.$$

The measured width is the mean position of the electrons that the signal moves. Electrons are nearly absent close to the surface, so this position lies near the depletion edge.

### The electron tail

Electrons do not stop at a sharp edge. In the dark, with negligible current, $n=Ne^{-\psi/V_T}$. Multiply Poisson's equation by $\psi'$:

$$\frac{d}{dz}\frac{\psi'^2}{2}=\frac{qN}{\epsilon}\left(1-e^{-\psi/V_T}\right)\psi' .$$

Integrate from the surface, where $\psi=V$, to the bulk, where $\psi=\psi'=0$. Both sides are negative, and changing both signs gives

$$\frac{\psi'(0)^2}{2}=\frac{qN}{\epsilon}\left[V-V_T\left(1-e^{-V/V_T}\right)\right].$$

By Gauss's law $Q=\epsilon|\psi'(0)|$, so

$$Q^2=2\epsilon qN\left[V-V_T\left(1-e^{-V/V_T}\right)\right].$$

Differentiating with respect to $V$ gives $2Q\,dQ/dV=2\epsilon qN(1-e^{-V/V_T})$, and thus

$$W=\epsilon\frac{dV}{dQ}=\frac{Q}{qN(1-e^{-V/V_T})}.$$

Here $V/V_T\approx39$, so the exponentials are negligible and

$$W=\sqrt{\frac{2\epsilon(V-V_T)}{qN}}
=119.41\sqrt{1-0.02585}\ \mathrm{nm}=117.9\ \mathrm{nm}.$$

The sampled depth is

$$x=x_e+W=200.0+117.9=317.9\ \mathrm{nm},$$

or about **318 nm (0.318 µm)** below the original surface. The added width is 59% of the etched depth.

The corresponding capacitance is $\epsilon/W=0.0969\ \mathrm{\mu F/cm^2}$, or 9.69 nF for a contact of $0.1\ \mathrm{cm^2}$. In a measurement you can use $W=\epsilon A/C$ directly. You then need not know the band bending to find the depth.

### Does the density belong to the same place?

The density is obtained from

$$N_{\rm app}=-\frac{C^3}{q\epsilon A^2\,dC/dV}.$$

Insert $C=\epsilon A/W$ and $dC/dV=-(\epsilon A/W^2)\,dW/dV$:

$$N_{\rm app}=\frac{\epsilon}{qW\,dW/dV}
=\frac{1}{q}\frac{dQ/dV}{dW/dV}=\frac1q\frac{dQ}{dW},$$

because $dQ/dV=\epsilon/W$. For a sharp edge and a doping $N(z)$ that varies with depth, $Q=q\int_0^W N\,dz$. Hence $N_{\rm app}=N(W)$: the density does belong to the edge.

With the electron tail, the signal comes from a layer of finite thickness, so the reading cannot be assigned to a single sharp plane. A numerical solution of the nonlinear Poisson equation for your uniform sample gives a width of 117.85 nm, equal to the formula at this precision, and returns $1.0000\times10^{17}\ \mathrm{cm^{-3}}$. The moved electrons have a standard deviation of 19 nm about their mean position. Read the result as "around 318 nm", with that spread, even if the width itself is known more finely.

Uniform doping cannot reveal a misplaced depth axis, so I also tested a smooth doping step,

$$N(x)=10^{17}\left[1+0.1\tanh\frac{x-320\ \mathrm{nm}}{50\ \mathrm{nm}}\right]\mathrm{cm^{-3}},$$

etched in stages, with the band bending held at 1 V relative to the deep bulk. The apparent density passed through $10^{17}\ \mathrm{cm^{-3}}$ at about 321 nm when $W$ was added. Plotted against etched depth alone, it did so at 200.0 nm. The second plot puts the step 120 nm too shallow. Adding $W$ corrects the position but not the smearing: this step comes out about 10% less steep than it is, and with a width parameter of 10 nm instead of 50 nm the crossing moves to 322 nm and only about 40% of the true slope is recovered.

### Changing the doping or the voltage

At fixed 1 V, $W\propto N^{-1/2}$. For $10^{16}\ \mathrm{cm^{-3}}$ the width would be about 373 nm, larger than your etched depth.

Before any etching $x_e=0$, so at 1 V your first reading already comes from 118 nm. Lowering the band bending towards flat band brings it closer to the surface, but not all the way. Let $v=V/V_T\ll1$ and define the Debye length $L_D=\sqrt{\epsilon V_T/(qN)}=13.6$ nm. The bracket in $Q^2$ becomes $V_T(v^2/2-v^3/6)$, so

$$Q\simeq qNL_D\,v\left(1-\frac v6\right),\qquad
W\simeq L_D\frac{1-v/6}{1-v/2}\simeq L_D\left(1+\frac v3\right).$$

The width therefore tends to $L_D$, not to zero. The density also goes wrong. To leading order $dQ/dv=qNL_D$ and $dW/dv=L_D/3$, so $N_{\rm app}\to3N$ at flat band, even for uniform doping. These limits use Boltzmann statistics; with Fermi-Dirac statistics at this doping they become about 14.1 nm and $3.2N$. The density formula needs $V\gg V_T$, which your 1 V satisfies.

### How a real measurement shifts the number

The GaAs constants used here are rough typical values. A real cell departs from the model in several ways. Each is sized separately below, with the other quantities held fixed.

- **Dissolution valence.** If the effective valence were 5.9 instead of 6, the same charge would remove $200(6/5.9)=203.4$ nm. The true depth would be 3.4 nm greater.
- **Contact area.** Suppose the true area is 2% larger than assumed. The etched depth is then overstated by 3.9 nm and $W$ is understated by 2.3 nm, so the reported sum is 1.6 nm too deep. The density suffers more: it contains $A^{-2}$ and comes out 4% too high.
- **Helmholtz layer.** A rough $C_H=10\ \mathrm{\mu F/cm^2}$ in series adds $\epsilon/C_H=1.1$ nm to the apparent width.
- **Electrolyte resistance.** A resistance $R$ in series gives the admittance $i\omega C/(1+i\omega RC)$. Its imaginary part corresponds to a capacitance $C/[1+(\omega RC)^2]$, so the apparent width grows by $W(\omega RC)^2$. For 300 ohm, 3 kHz and the 9.69 nF of a $0.1\ \mathrm{cm^2}$ contact this is 0.35 nm.
- **Electron statistics.** Fermi-Dirac statistics change $W$ by only $-0.06$ nm.

Inversion, tunnelling and impact ionisation do not spoil the depletion picture at these values. The equilibrium density of holes at the surface is about $3\times10^{12}\ \mathrm{cm^{-3}}$, far below $N$. The surface is weakly inverted, since holes outnumber electrons there, but strong inversion would need about 1.27 V. Even if these holes followed the signal, they would raise $N_{\rm app}$ by only about 0.2%. This estimate is for the dark. It does not apply if light is left on during the capacitance measurement, because photogenerated holes can then collect at the surface if they cross slowly into the electrolyte. The peak field is 0.165 MV/cm, but the 1 eV drop is smaller than the 1.42 eV gap. The surface valence band therefore stays below the bulk conduction band, which excludes direct band-to-band tunnelling, and an electron starting at the band edge cannot gain enough energy from the drop to create a pair. For tunnelling through the surface barrier, the characteristic energy $E_{00}=(q\hbar/2)\sqrt{N/(m^*\epsilon)}$, with $m^*=0.067\,m_e$, is 6.3 meV. This is well below $kT=25.9$ meV, and the WKB exponent at the foot of the barrier is 158 for an abrupt barrier and a parabolic band. A parabolic band overstates the decay this deep in the gap; a two-band dispersion lowers the exponent to about 126, which still makes tunnelling at that energy negligible.

Two assumptions deserve a check on your own sample. Surface states that follow the signal add capacitance and make $W$ look too small; a capacitance that changes with frequency is a warning, although series resistance can cause that too. A constant capacitance does not rule such states out, since they may be fast enough to follow every frequency you use. An uneven crater floor mixes different depths. If its height varies by 20 nm (standard deviation) over lateral distances much larger than $W$, and independently of the electron spread, the total spread is about $\sqrt{19^2+20^2}\approx28$ nm.

The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
Donor density: 1.00e+17 cm^-3
Band bending: 1.00 V
Temperature: 300 K
Thermal voltage kT/q: 0.02585 V
Relative permittivity: 12.9
Electron, hole mass: 0.067, 0.50 m_e
Band gap: 1.42 eV
Mass density: 5.32 g/cm3
Molar mass: 144.64 g/mol
Cubic cell edge: 0.5653 nm
Contact area: 0.10 cm2
Etched depth: 200.0 nm
Etch charge, Faraday: 0.4259 C/cm2
Etch charge, cell count: 0.4257 C/cm2
Width, abrupt depletion: 119.41 nm
Width with electron tail: 117.85 nm
Width, numerical Poisson: 117.85 nm
Centroid of moved electrons: 117.85 nm
Density, numerical C-V: 1.0000e+17 cm^-3
Capacitance per area: 0.0969 uF/cm2
Capacitance of contact: 9.692 nF
Sampled depth, abrupt: 319.4 nm
SAMPLED DEPTH: 317.9 nm = 0.3179 um
Width over etched depth: 0.589
Debye length: 13.58 nm
Sampled layer, standard deviation: 19.2 nm
Test step, true centre: 320.0 nm
Test step, width parameter: 50.0 nm
Test step, found with W added: 320.7 nm
Test step, etched depth alone: 200.0 nm
Conduction-band density Nc: 4.35e+17 cm^-3
Fermi-Dirac pressure / (n kT): 1.0404
Fermi-Dirac change of width: -0.063 nm
Helmholtz capacitance, rough: 10 uF/cm2
Helmholtz error of width: +1.14 nm
Series resistance: 300 ohm
Signal frequency: 3.0 kHz
Resistance error of width: +0.35 nm
True area / assumed area: 1.02
Area error, reported - true depth: +1.61 nm
Lower effective valence: 5.9
Extra etched depth at that valence: +3.39 nm
Surface holes, equilibrium: 3.4e+12 cm^-3
Tunnelling energy E00: 6.32 meV
Thermal energy kT: 25.85 meV
WKB exponent at barrier foot: 158
Peak field: 0.165 MV/cm
```
